# Linearized downfolding as a variational problem with second-order energy errors: a program that tests the result

```python
"""Linearized downfolding as a variational calculation.

H is Hermitian in an orthonormal basis with kept block P and removed block Q.
H_eff(E) = H_PP + H_PQ (E-H_QQ)^-1 H_QP.
With T = (E0-H_QQ)^-1 H_QP and S = 1+T^dagger T, the result under test is
    [H_eff(E0)-E0] c = (epsilon-E0) S c.
It is the Rayleigh-Ritz problem in the space (c, T c). For an exact level E in
the same pole-free interval as E0, the matched error is bounded by
    (E-E0)^2/d * t^2/(1+t^2),
where d is the distance from E to the Q spectrum and t is the norm of T.
Example: Hartree-Fock pi levels of butadiene; one-electron energies are in eV.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)
NP = 4


def effective(H, E, n=NP):
    A = H[n:, n:]
    return H[:n, :n] + H[:n, n:] @ np.linalg.solve(
        E * np.eye(len(A)) - A, H[n:, :n])


def transfer(H, E0, n=NP):
    A = H[n:, n:]
    return np.linalg.solve(E0 * np.eye(len(A)) - A, H[n:, :n])


def linearized(H, E0, n=NP):
    T = transfer(H, E0, n)
    S = np.eye(n) + T.conj().T @ T
    K = effective(H, E0, n) - E0 * np.eye(n)
    shift, c = eigh((K + K.conj().T) / 2, S)
    return E0 + shift, c


def ritz_levels(H, E0, n=NP):
    """Project H itself on an orthonormal basis of the trial space."""
    U, _ = np.linalg.qr(np.vstack([np.eye(n), transfer(H, E0, n)]))
    return np.linalg.eigvalsh(U.conj().T @ H @ U)


def finite_difference_levels(H, E0, n=NP, step=1e-3):
    """Linearize H_eff numerically, without using the derived overlap."""
    slope = (effective(H, E0 + step, n)
             - effective(H, E0 - step, n)) / (2 * step)
    left = effective(H, E0, n) - E0 * slope
    return eigh((left + left.conj().T) / 2,
                np.eye(n) - (slope + slope.conj().T) / 2,
                eigvals_only=True)


def error_bound(H, E, E0, n=NP):
    q = np.linalg.eigvalsh(H[n:, n:])
    t2 = np.linalg.norm(transfer(H, E0, n), 2) ** 2
    return (E - E0) ** 2 / np.min(abs(q - E)) * t2 / (1 + t2)


def quotient_coefficient(H, E, E0, c, n=NP):
    """Derived error of the trial vector (c, T c), divided by (E-E0)^2."""
    b = transfer(H, E0, n) @ c
    A = H[n:, n:]
    top = np.vdot(b, np.linalg.solve(A - E * np.eye(len(A)), b)).real
    return top / (np.vdot(c, c) + np.vdot(b, b)).real


# Random complex matrices with removed levels on both sides of E0.
checked, largest_ratio = 0, 0.0
for sample in range(200):
    X = rng.normal(size=(14, 14)) + 1j * rng.normal(size=(14, 14))
    H = 0.35 * (X + X.conj().T)
    H += np.diag([-1.5, -0.5, 0.5, 1.5] + [-9.0] * 5 + [9.0] * 5)
    E0 = rng.uniform(-3, 3)
    q = np.linalg.eigvalsh(H[NP:, NP:])
    exact, vectors = np.linalg.eigh(H)
    lin, _ = linearized(H, E0)
    assert np.allclose(lin, ritz_levels(H, E0), atol=1e-9)
    j = int(np.sum(q < E0))
    lower = q[j - 1] if j > 0 else -np.inf
    upper = q[j] if j < len(q) else np.inf
    for m, E in enumerate(exact):
        if lower < E < upper:
            n = m - j
            assert 0 <= n < NP
            bound = error_bound(H, E, E0)
            assert abs(lin[n] - E) <= bound + 1e-9
            if bound > 1e-7:
                largest_ratio = max(largest_ratio, abs(lin[n] - E) / bound)
            c = vectors[:NP, m]
            trial = np.concatenate([c, transfer(H, E0) @ c])
            direct = (np.vdot(trial, H @ trial)
                      / np.vdot(trial, trial)).real - E
            predicted = (E - E0) ** 2 * quotient_coefficient(H, E, E0, c)
            assert np.isclose(direct, predicted, rtol=1e-7, atol=1e-9)
            checked += 1
assert checked > 400

# Symmetric removed levels cancel the quadratic coefficient.
H3 = np.array([[0., 1., 1.], [1., 4., 0.], [1., 0., -4.]])
assert np.min(abs(np.linalg.eigvalsh(H3))) < 1e-12
cubic = [abs(linearized(H3, x, 1)[0][0]) for x in (0.08, 0.04)]
cubic_order = np.log2(cubic[0] / cubic[1])
assert abs(cubic_order - 3) < 0.05

# Planar trans-butadiene: chosen round bond lengths and angles.
R_DOUBLE, R_SINGLE, R_CH, ANGLE = 1.34, 1.46, 1.09, 124.0
FIT = "cc-pvtz-jkfit"


def direction(degrees):
    a = np.deg2rad(degrees)
    return np.array([np.cos(a), np.sin(a), 0.0])


inner = np.array([R_SINGLE / 2, 0.0, 0.0])
bond_angle = 180 - ANGLE
outer = inner + R_DOUBLE * direction(bond_angle)
hydrogens = [inner + R_CH * direction(bond_angle / 2 - 90),
             outer + R_CH * direction(bond_angle + 60),
             outer + R_CH * direction(bond_angle - 60)]
atoms = [("C", tuple(r)) for r in (outer, inner, -inner, -outer)]
atoms += [("H", tuple(s * r)) for r in hydrogens for s in (1, -1)]


def run_hf(basis):
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit(auxbasis=FIT)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    return mf


def pi_matrix(mol, fock):
    """Pi block in an orthonormal P,Q basis, found by reflection parity."""
    points = rng.uniform(-5, 5, (2000, 3))
    points[:, 2] = rng.uniform(0.2, 2.5, 2000)
    mirror = points * np.array([1., 1., -1.])
    up = mol.eval_gto("GTOval_sph", points)
    down = mol.eval_gto("GTOval_sph", mirror)
    odd = np.max(abs(up + down), axis=0) < 1e-9
    F = np.asarray(fock)
    assert np.max(abs(F[np.ix_(odd, ~odd)])) < 1e-5
    indices = np.flatnonzero(odd)
    labels = mol.ao_labels(fmt=None)
    kept = np.array([labels[i][1] == "C" and labels[i][2] == "2p"
                     and labels[i][3] == "z" for i in indices])
    assert kept.sum() == NP
    overlap = mol.intor("int1e_ovlp")[np.ix_(odd, odd)]
    unit = np.eye(len(indices))
    s, u = np.linalg.eigh(overlap[np.ix_(kept, kept)])
    P = unit[:, kept] @ (u / np.sqrt(s)) @ u.T
    rest = unit[:, ~kept]
    rest = rest - P @ (P.T @ overlap @ rest)
    s, u = np.linalg.eigh(rest.T @ overlap @ rest)
    assert s[0] > 1e-7
    C = np.hstack([P, rest @ (u / np.sqrt(s))])
    assert np.allclose(C.T @ overlap @ C, np.eye(len(indices)), atol=1e-8)
    H = C.T @ F[np.ix_(odd, odd)] @ C * HARTREE_EV
    return (H + H.T) / 2


def mp2_correlation(mf):
    """All-electron MP2 correlation energy in hartree from fitted integrals."""
    if np.ndim(mf.mo_energy) == 1:
        coeffs, energies = [mf.mo_coeff] * 2, [mf.mo_energy] * 2
    else:
        coeffs, energies = mf.mo_coeff, mf.mo_energy
    L = np.vstack([lib.unpack_tril(np.asarray(block))
                   for block in mf.with_df.loop()])
    pairs, gaps = [], []
    for C, e, nocc in zip(coeffs, energies, mf.mol.nelec):
        ov = np.matmul(C[:, :nocc].T, np.matmul(L, C[:, nocc:]))
        pairs.append(ov)
        gaps.append(e[:nocc, None] - e[None, nocc:])
    total = 0.0
    for a, b in ((0, 0), (1, 1), (0, 1)):
        left = pairs[a].reshape(len(L), -1)
        right = pairs[b].reshape(len(L), -1)
        g = (left.T @ right).reshape(gaps[a].shape + gaps[b].shape)
        D = gaps[a][:, :, None, None] + gaps[b][None, None, :, :]
        if a == b:
            total += 0.25 * np.sum((g - g.transpose(0, 3, 2, 1)) ** 2 / D)
        else:
            total += np.sum(g ** 2 / D)
    return total


mf = run_hf("cc-pvdz")
mol = mf.mol
H = pi_matrix(mol, mf.get_fock())
E0 = -10.0
exact, vectors = np.linalg.eigh(H)
q = np.linalg.eigvalsh(H[NP:, NP:])
assert q[0] > E0
mo = np.asarray(mf.mo_energy) * HARTREE_EV
assert all(np.min(abs(mo - E)) < 5e-3 for E in exact[:NP])
homo = mo[np.asarray(mf.mo_occ) > 0].max()
assert abs(homo - exact[1]) < 5e-3

lin, _ = linearized(H, E0)
ritz = ritz_levels(H, E0)
fd = finite_difference_levels(H, E0)
assert np.allclose(lin, ritz, atol=1e-8)
assert np.allclose(fd, ritz, atol=1e-6)
assert np.all(lin >= exact[:NP] - 1e-9)
bare = np.linalg.eigvalsh(H[:NP, :NP])
frozen = np.linalg.eigvalsh(effective(H, E0))
weights = np.sum(vectors[NP:, :NP] ** 2, axis=0)
bounds = np.array([error_bound(H, E, E0) if E < q[0] else np.nan
                   for E in exact[:NP]])
for n in range(NP):
    if exact[n] < q[0]:
        assert lin[n] - exact[n] <= bounds[n] + 1e-9
T = transfer(H, E0)
S = np.eye(NP) + T.T @ T
Heff = effective(H, E0)
assert np.allclose(Heff, Heff[::-1, ::-1], atol=2e-3)

# Error orders near the highest occupied pi level.
target = exact[1]
kappa = quotient_coefficient(H, target, target, vectors[:NP, 1])
offsets = np.array([0.08, 0.04, 0.02])
linear_errors, frozen_errors, vector_errors = [], [], []
for x in offsets:
    center = target - x
    values, coefficients = linearized(H, center)
    linear_errors.append(values[1] - target)
    frozen_errors.append(np.linalg.eigvalsh(effective(H, center))[1] - target)
    cc = coefficients[:, 1]
    full = np.concatenate([cc, transfer(H, center) @ cc])
    full /= np.linalg.norm(full)
    exact_vector = vectors[:, 1]
    vector_errors.append(np.linalg.norm(
        full - exact_vector * (exact_vector @ full)))
orders = [np.log2(abs(v[-2] / v[-1]))
          for v in (linear_errors, frozen_errors, vector_errors)]
assert abs(orders[0] - 2) < 0.03
assert abs(orders[1] - 1) < 0.03
assert abs(orders[2] - 1) < 0.03
assert np.isclose(linear_errors[-1] / offsets[-1] ** 2, kappa, rtol=0.03)
frozen_slope = weights[1] / (1 - weights[1])
assert np.isclose(frozen_errors[-1] / offsets[-1], frozen_slope, rtol=0.03)

first = lin[1]
second = linearized(H, first)[0][1]
relinearized_ratio = (second - target) / (first - target) ** 2
assert np.isclose(relinearized_ratio, kappa, rtol=0.05)

# Larger orbital basis: cc-pVTZ without C f and H d functions.
large_basis = {
    "C": [s for s in gto.basis.load("cc-pvtz", "C") if s[0] <= 2],
    "H": [s for s in gto.basis.load("cc-pvtz", "H") if s[0] <= 1]}
large = run_hf(large_basis)
H_large = pi_matrix(large.mol, large.get_fock())
exact_large = np.linalg.eigvalsh(H_large)
lin_large = linearized(H_large, E0)[0]
basis_shift = exact_large[:NP] - exact[:NP]
error_shift = (lin_large - exact_large[:NP]) - (lin - exact[:NP])
assert np.max(abs(basis_shift[:2])) < 0.5

# Larger fitting basis at fixed density.
dm = mf.make_rdm1()
refit = scf.RHF(mol).density_fit(auxbasis="cc-pvqz-jkfit")
refit_fock = np.asarray(refit.get_hcore()) + np.asarray(refit.get_veff(mol, dm))
fit_shift = np.linalg.eigvalsh(pi_matrix(mol, refit_fock))[:NP] - exact[:NP]
assert np.max(abs(fit_shift[:2])) < 0.03

# Electron removal: relaxation and spin polarization from the unrestricted
# cation, correlation from MP2.
atom = gto.M(atom="N 0 0 0", basis="cc-pvdz", spin=3, verbose=0)
plain = scf.UHF(atom).run()
fitted = scf.UHF(atom).density_fit(auxbasis=FIT).run()
assert abs(mp2_correlation(fitted) - mp.UMP2(plain).kernel()[0]) < 3e-4

ion_mol = gto.M(atom=atoms, basis="cc-pvdz", charge=1, spin=1,
                unit="Angstrom", verbose=0)
ion = scf.UHF(ion_mol).density_fit(auxbasis=FIT)
ion.with_df = mf.with_df
ion.conv_tol = 1e-8
occupied = mf.mo_coeff[:, np.asarray(mf.mo_occ) > 0]
guess = np.array([occupied @ occupied.T,
                  occupied[:, :-1] @ occupied[:, :-1].T])
ion.kernel(dm0=guess)
assert ion.converged
removal_hf = (ion.e_tot - mf.e_tot) * HARTREE_EV
removal_mp2 = removal_hf + HARTREE_EV * (mp2_correlation(ion)
                                         - mp2_correlation(mf))
spin_squared = ion.spin_square()[0]


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"Random-matrix levels checked: {checked} (count)")
print(f"Largest error/bound ratio: {largest_ratio:.3f} (dimensionless)")
print(f"Order with symmetric Q levels: {cubic_order:.3f} (dimensionless)")
print(f"C=C, C-C, C-H lengths: {R_DOUBLE:.2f} {R_SINGLE:.2f} {R_CH:.2f} angstrom")
print(f"C=C-C angle: {ANGLE:.1f} degree")
print(f"HF/cc-pVDZ pi dimension: {len(H)}; kept: {NP} (count)")
print(f"Linearization energy E0: {E0:.3f} eV")
print(f"Lowest Q level: {q[0]:.4f} eV")
print(f"Exact pi levels below lowest Q level: {np.sum(exact < q[0])} (count)")
print(f"Squared norm t^2: {np.linalg.norm(T, 2)**2:.5f} (dimensionless)")
for i in range(2):
    print(f"H_eff(E0) row {i+1}: {row(Heff[i], 5)} eV")
for i in range(2):
    print(f"S row {i+1}: {row(S[i], 6)} (dimensionless)")
print(f"Full pi levels 1-4: {row(exact[:NP])} eV")
print(f"Bare P levels 1-4: {row(bare)} eV")
print(f"Frozen levels 1-4: {row(frozen)} eV")
print(f"Linearized levels 1-4: {row(lin)} eV")
print(f"Q weights 1-4: {row(weights, 5)} (dimensionless)")
print(f"Bare errors 1-4: {row((bare-exact[:NP])*1e3, 2)} meV")
print(f"Frozen errors 1-4: {row((frozen-exact[:NP])*1e3, 2)} meV")
print(f"Linearized errors 1-4: {row((lin-exact[:NP])*1e3, 3)} meV")
print(f"Rigorous bounds 1-4 (nan: outside interval): {row(bounds*1e3, 3)} meV")
print(f"Max Ritz-linearized difference: {np.max(abs(ritz-lin)):.1e} eV")
print(f"Max finite-difference difference: {np.max(abs(fd-ritz)):.1e} eV")
print(f"Level-2 quadratic coefficient kappa: {kappa:.6f} 1/eV")
print(f"Level-2 frozen slope w/(1-w): {frozen_slope:.6f} (dimensionless)")
for x, le, fe, ve in zip(offsets, linear_errors, frozen_errors, vector_errors):
    print(f"E-E0 {x:.2f} eV: linear {le*1e6:.4f} ueV, "
          f"frozen {fe*1e3:.4f} meV, vector {ve:.3e} (dimensionless)")
print(f"Orders linear, frozen, vector: {row(orders)} (dimensionless)")
print(f"Level-2 error after first linearization: {(first-target)*1e3:.4f} meV")
print(f"Level-2 error after second: {(second-target)*1e6:.5f} ueV")
print(f"Second error/first error squared: {relinearized_ratio:.6f} 1/eV")
print(f"Level shifts to trimmed cc-pVTZ: {row(basis_shift*1e3, 2)} meV")
print(f"Linearization-error shifts, same bases: {row(error_shift*1e3, 3)} meV")
print(f"Larger-fitting-basis level shifts: {row(fit_shift*1e3, 3)} meV")
print(f"Minus highest occupied HF level: {-target:.4f} eV")
print(f"HF vertical removal energy: {removal_hf:.4f} eV")
print(f"MP2 vertical removal energy: {removal_mp2:.4f} eV")
print(f"Relaxation plus spin-polarization shift: {removal_hf+target:.4f} eV")
print(f"MP2 correlation shift: {removal_mp2-removal_hf:.4f} eV")
print(f"Cation UHF spin-squared value: {spin_squared:.4f} hbar^2")
print("verified")
```

Running it gives:

```
Random-matrix levels checked: 800 (count)
Largest error/bound ratio: 0.743 (dimensionless)
Order with symmetric Q levels: 3.001 (dimensionless)
C=C, C-C, C-H lengths: 1.34 1.46 1.09 angstrom
C=C-C angle: 124.0 degree
HF/cc-pVDZ pi dimension: 22; kept: 4 (count)
Linearization energy E0: -10.000 eV
Lowest Q level: 12.9064 eV
Exact pi levels below lowest Q level: 4 (count)
Squared norm t^2: 0.26669 (dimensionless)
H_eff(E0) row 1: -1.23235 -8.94072 0.09602 0.67425 eV
H_eff(E0) row 2: -8.94072 -0.94516 -4.99885 0.09602 eV
S row 1: 1.181430 0.065667 0.012074 -0.010944 (dimensionless)
S row 2: 0.065667 1.157897 0.045967 0.012074 (dimensionless)
Full pi levels 1-4: -12.0048 -8.7303 3.2588 6.5783 eV
Bare P levels 1-4: -6.1621 -2.8511 9.1341 12.9842 eV
Frozen levels 1-4: -12.4966 -8.4419 5.9945 10.5890 eV
Linearized levels 1-4: -11.9714 -8.7183 4.4366 8.9193 eV
Q weights 1-4: 0.18428 0.19305 0.28419 0.39875 (dimensionless)
Bare errors 1-4: 5842.74 5879.21 5875.38 6405.90 meV
Frozen errors 1-4: -491.81 288.38 2735.76 4010.73 meV
Linearized errors 1-4: 33.381 11.961 1177.864 2341.046 meV
Rigorous bounds 1-4 (nan: outside interval): 33.969 15.687 3836.320 9143.923 meV
Max Ritz-linearized difference: 7.1e-15 eV
Max finite-difference difference: 2.2e-09 eV
Level-2 quadratic coefficient kappa: 0.008086 1/eV
Level-2 frozen slope w/(1-w): 0.239234 (dimensionless)
E-E0 0.08 eV: linear 51.4634 ueV, frozen 19.0746 meV, vector 1.331e-03 (dimensionless)
E-E0 0.04 eV: linear 12.9013 ueV, frozen 9.5533 meV, vector 6.666e-04 (dimensionless)
E-E0 0.02 eV: linear 3.2298 ueV, frozen 4.7807 meV, vector 3.336e-04 (dimensionless)
Orders linear, frozen, vector: 1.9980 0.9988 0.9990 (dimensionless)
Level-2 error after first linearization: 11.9611 meV
Level-2 error after second: 1.15774 ueV
Second error/first error squared: 0.008092 1/eV
Level shifts to trimmed cc-pVTZ: -21.90 -42.41 -214.14 -740.82 meV
Linearization-error shifts, same bases: 94.164 28.298 2159.898 3146.794 meV
Larger-fitting-basis level shifts: -0.211 -0.152 -0.148 -0.151 meV
Minus highest occupied HF level: 8.7303 eV
HF vertical removal energy: 7.5183 eV
MP2 vertical removal energy: 9.0691 eV
Relaxation plus spin-polarization shift: -1.2120 eV
MP2 correlation shift: 1.5508 eV
Cation UHF spin-squared value: 0.8876 hbar^2
verified
```
